E ⊗ e: BERRY PHASE, PSEUDOROTATION AND TUNNELLING ORDER
Model of Cu²⁺ in MgO

1. Premises and conventions

- Cu²⁺ (3d⁹) sits on an octahedral cation site with one hole in the e_g orbital pair. Spin-orbit coupling is left out, so spin is a spectator and the counting below is orbital.
- The hole couples linearly to one pair of e_g modes (Q_θ, Q_ε) of angular frequency ω.
- Lengths are in units of the oscillator length √(ħ/(Mω)), with M the mode mass. Polar form: Q_θ = ρ cos φ, Q_ε = ρ sin φ.
- Warping is a potential w(φ) = (B/2)(1 − cos 3φ), B ≥ 0, equal for both orbitals. It has minima at φ = 0, 2π/3, 4π/3, separated by barriers of height B.

The Hamiltonian is

H = ħω [ −½∇² + ½ρ² + kρ U(φ) ] + w(φ), k > 0,

U(φ) = ( cos φ, sin φ ; sin φ, −cos φ ), rows separated by the semicolon.

The sign of the second basis orbital is chosen so that U has this form.

2. The two sheets

U has trace 0 and U² = 1, so its eigenvalues are +1 and −1. Without warping the lower sheet is

ε₋(ρ) = ħω (½ρ² − kρ).

Its derivative vanishes at ρ₀ = k. The depth there defines the Jahn-Teller energy:

E_JT = ħω k²/2, hence k² = 2E_JT/ħω.

The minimum is a circular trough. The upper sheet lies 2kρ₀ħω = 4E_JT above it at ρ₀.

3. Sign change and Berry phase

The real, normalised lower eigenvector is

a(φ) = ( −sin(φ/2), cos(φ/2) ), with U a = −a.

Differentiating a·a = 1 gives a·a′ = 0, so a is parallel-transported. One circuit gives

a(φ + 2π) = −a(φ).

The same result in a single-valued gauge: take c = e^{iφ/2} a. Then ⟨c|c′⟩ = i/2 and

γ = i ∮ ⟨c|c′⟩ dφ = −π, equivalent to π modulo 2π.

The full vibronic function Ψ = χ(ρ,φ) a(φ) must be single-valued. Therefore

χ(ρ, φ + 2π) = −χ(ρ, φ).

Warping is proportional to the unit matrix in orbital space. It leaves a(φ), and with it this condition, unchanged.

4. Motion on the lower sheet

Premise: 4E_JT ≫ ħω, and coupling to the upper sheet is dropped. Project ∇²(χa) on a. The cross term vanishes because a·a′ = 0. Since a″ = −a/4,

a·∇²(χa) = ∇²χ − χ/(4ρ²).

The kinetic energy therefore gains +ħω/(8ρ²).

First set B = 0 and write χ = ρ^(−1/2) u(ρ) e^{ijφ}. The sign condition requires e^{2πij} = −1, so

j = ±1/2, ±3/2, ±5/2, …

The two-dimensional Laplacian gives

∇²χ = ρ^(−1/2) e^{ijφ} [ u″ + u/(4ρ²) − j²u/ρ² ].

After multiplication by −½, the second term contributes −u/(8ρ²). It cancels the gain found above. What remains is

ħω [ −½u″ + (½ρ² − kρ + j²/(2ρ²)) u ] = E u.

5. Pseudorotation spectrum

Premise: the radial motion is confined near ρ₀, so ρ is replaced by ρ₀ = k in the centrifugal term. The remaining radial potential is ½(ρ − k)² − k²/2, in units of ħω. With radial quantum number n,

E = −E_JT + (n + ½)ħω + E_j,

E_j = ħω j²/(2k²) = (ħω)² j²/(4E_JT) = α j², where α = (ħω)²/(4E_JT).

The ground level is the pair j = ±1/2. The pair j = ±3/2 lies 2α above it.

6. Warped trough: order of the levels

Premise: the radial mode stays in its ground state. Measured from −E_JT + ħω/2, the angular equation is

−α χ″ + (B/2)(1 − cos 3φ) χ = E χ.

The potential has period 2π/3. Bloch's theorem allows solutions with

χ(φ + 2π/3) = e^{iϑ} χ(φ).

Three steps make one circuit, so e^{3iϑ} = −1 and

ϑ = +π/3, −π/3, π.

The equation is real, so E(ϑ) = E(−ϑ). For Hill's equation the lowest band rises strictly from ϑ = 0 to ϑ = π. Thus E(π/3) < E(π): a doublet is lowest and a singlet comes next, for every B > 0.

Symmetry labels. A threefold operation turns φ by 2π/3 and the orbital vector by −2π/3. Call the orbital rotation D. It satisfies

D U(φ − 2π/3) Dᵀ = U(φ), D a(φ − 2π/3) = −a(φ).

Hence Ψ is multiplied by −e^{−iϑ}:

- ϑ = π: factor +1, an A singlet.
- ϑ = ±π/3: factors e^{±2πi/3}, the E doublet.

The minus sign from the electronic state enters both the level order and the labels.

7. Weak warping

To first order in B, warping mixes j = 3/2 with j = −3/2. The proper combinations are cos(3φ/2) and sin(3φ/2), with mean warping energies B/4 and 3B/4. The levels are

- E doublet, j = ±1/2: α/4 + B/2
- A singlet, cos(3φ/2): 9α/4 + B/4
- A singlet, sin(3φ/2): 9α/4 + 3B/4

The first gap is 2α − B/4. Warping starts to pull the lower singlet towards the doublet.

8. Deep wells: tunnelling splitting

Premise: each well holds one local state, the local states are orthonormal, and tunnelling connects neighbouring wells only. Let −Γ be the neighbour matrix element along the unrolled φ axis. Then

E(ϑ) = E₀ − 2Γ cos ϑ.

The band rises from ϑ = 0 to π, so Γ > 0 and its width is 4Γ.

On the ring, the fourth local function is minus the first. The link that closes the ring therefore has the opposite sign. Relative to E₀ the matrix is

( 0, −Γ, +Γ ; −Γ, 0, −Γ ; +Γ, −Γ, 0 ).

Its characteristic polynomial is (x + Γ)²(x − 2Γ). The result is

E doublet: E₀ − Γ
A singlet: E₀ + 2Γ
Splitting: Δ = 3Γ, doublet lowest.

With a periodic χ all three links would be −Γ. The levels would be −2Γ, +Γ, +Γ, with the singlet lowest. The sign change of the electronic state reverses the order.

9. Numerical illustration: model Cu²⁺ in MgO

Assumed model parameters: ħω = 30 meV, E_JT = 300 meV, B = 20 meV. The results belong to this model.

Trough:
- k² = 20.0, and the sheet separation at ρ₀ is 4E_JT = 1200 meV.
- α = 0.750 meV.
- Without warping, E_j = 0.188 meV for j = ±1/2 and 1.69 meV for j = ±3/2. The gap is 2α = 1.50 meV.

Wells: near a minimum w ≈ (9B/4)φ². With kinetic energy −α d²/dφ², the angular quantum is ħΩ = 3√(αB) = 11.6 meV, below ħω.

Levels: in the basis e^{ijφ} the angular Hamiltonian has diagonal elements αj² + B/2 and elements −B/4 between j and j ± 3. Diagonalisation with 40 half-odd values of j, centred on zero, gives

- E doublet at 5.3250 meV above the well bottom, below the barrier top
- A singlet at 5.3895 meV
- Δ = 0.0645 meV, or Δ/h = 15.6 GHz

Check of Δ = 3Γ: the state at ϑ = 0 follows from the same matrix with integer j. A quarter of the band width is Γ = 0.0214 meV, so 3Γ = 0.0641 meV. This differs from the directly computed Δ by 0.72 percent.

The model's ground level is the vibronic E doublet, with the A singlet 0.0645 meV above it.